# Delta-Lattice-Parameter Model of GaAs-InAs Mixing and Epitaxial Stability

## The question

Gallium arsenide and indium arsenide share the zinc-blende structure but differ in lattice parameter. In the alloy Ga$_{1-x}$In$_x$As the two cations share one sublattice, and $x$ is the indium fraction. Stringfellow's delta-lattice-parameter model takes the enthalpy of a crystal, relative to free atoms, as

$$H=-K\,a^{-5/2}$$

per formula unit, where $a$ is the cubic lattice parameter. The same $K$ serves the compounds and the alloy. It is an empirical constant fitted to III-V alloys, $K=1.15\times10^{7}$ cal mol$^{-1}$ Å$^{5/2}$, or 498.69 eV Å$^{5/2}$.

Take $a_G=5.6533$ Å for GaAs, $a_I=6.0583$ Å for InAs and 5.8687 Å for InP. Write $\Delta=a_I-a_G$ and $\bar a=(a_G+a_I)/2$. Assume that the alloy is random and unstrained, with $a(x)=a_G+x\Delta$ (Vegard's law). One formula unit contains one cation, so all energies are per cation. The algebra holds in atomic units, with $k_B$ kept explicit.

## (a) Find the mixing enthalpy and its sign.

**Answer.** The mixing enthalpy is that of the alloy minus that of the separate compounds in the same proportions:

$$\Delta H(x)=K\left[(1-x)f(a_G)+x f(a_I)-f(a(x))\right],\qquad f(a)=a^{-5/2}.$$

Since $f''(a)=\tfrac52\cdot\tfrac72\,a^{-9/2}=\tfrac{35}{4}a^{-9/2}>0$, $f$ is convex. Its chord lies above the curve, and $a(x)$ is the weighted mean of the end points. Hence $\Delta H>0$ for $0<x<1$: in this model any mismatch opposes mixing.

## (b) Reduce $\Delta H$ to the regular-solution form $\Omega x(1-x)$ at leading order in $\Delta$.

**Answer.** Expand about $a=a(x)$, using $a_G=a-x\Delta$ and $a_I=a+(1-x)\Delta$. The zeroth-order terms cancel. The first-order terms give

$$f'(a)\Delta\left[-(1-x)x+x(1-x)\right]=0.$$

The second-order terms give

$$\frac{f''(a)\Delta^2}{2}\left[(1-x)x^2+x(1-x)^2\right]=\frac{f''(a)\Delta^2}{2}\,x(1-x),$$

because the bracket is $x(1-x)[x+(1-x)]$. Replacing $f''(a(x))$ by $f''(\bar a)$ changes the result only at order $\Delta^3$. Therefore

$$\Omega=\frac{K f''(\bar a)\Delta^2}{2}=\frac{35}{8}\,\frac{K\Delta^2}{\bar a^{9/2}}.$$

At $x=1/2$ the odd orders cancel, and the first correction is of fourth order. Comparing $4\,\Delta H(1/2)$ with $\Omega$, its relative size is

$$\frac{4f''''(\bar a)(\Delta/2)^4/24}{f''(\bar a)\Delta^2/2}=\frac{f''''\Delta^2}{48f''}=\frac{\tfrac92\cdot\tfrac{11}{2}}{48}\left(\frac{\Delta}{\bar a}\right)^2 .$$

For this alloy the full enthalpy exceeds the leading order by 0.247%. With half the mismatch the excess is 0.062%, a quarter as much, as the formula requires.

## (c) Evaluate $\Omega$.

**Answer.** Here $\Delta=0.4050$ Å, $\bar a=5.8558$ Å and $\bar a^{9/2}=2845.4$ Å$^{9/2}$, so

$$\Omega=\frac{4.375\times498.69\times(0.4050)^2}{2845.4}\ \text{eV}=0.1258\ \text{eV},$$

which is 2.90 kcal/mol. The largest mixing enthalpy, $\Omega/4$, is about 0.031 eV. The model's atomization energies are 6.56 eV for GaAs and 5.52 eV for InAs, so mixing is a small difference between large quantities. The cancellation does not magnify an error in $K$, however: $\Omega$ is proportional to $K$, so both have the same relative error.

## (d) Add the ideal entropy of mixing and find the critical temperature.

**Answer.** For $N$ cations there are $W=N!/[(xN)!\,((1-x)N)!]$ arrangements. Stirling's formula, $\ln N!\approx N\ln N-N$, gives the entropy per cation

$$S=\frac{k_B\ln W}{N}=-k_B\left[x\ln x+(1-x)\ln(1-x)\right].$$

The free energy of mixing and its derivatives are

$$\Delta G=\Omega x(1-x)+k_BT\left[x\ln x+(1-x)\ln(1-x)\right],$$

$$\Delta G'=\Omega(1-2x)+k_BT\ln\frac{x}{1-x},\qquad \Delta G''=-2\Omega+\frac{k_BT}{x(1-x)}.$$

The product $x(1-x)$ is largest, $1/4$, at $x=1/2$, so the curvature is smallest there and equals $4k_BT-2\Omega$. It vanishes at

$$T_c=\frac{\Omega}{2k_B}=\frac{0.12577}{2\times8.6173\times10^{-5}}\ \text{K}\approx730\ \text{K}.$$

Above $T_c$ the free energy is convex, and splitting into two compositions raises it. Below $T_c$ a concave region appears around $x=1/2$, and an alloy with a composition in this region can lower its free energy by separating.

## (e) Find the limits of stability and of coexistence below $T_c$, and evaluate them at 600 K.

**Answer.** The spinodal bounds the region unstable to small composition fluctuations. Setting $\Delta G''=0$ gives $x(1-x)=k_BT/(2\Omega)=T/(4T_c)$, hence

$$x_s=\frac12\left[1\pm\sqrt{1-T/T_c}\right].$$

At 600 K the square root is 0.422, so $x_s=0.289$ and 0.711.

The binodal gives the coexisting phases, which share a common tangent. Since $\Delta G$ is symmetric about $x=1/2$, its two minima have equal height and are joined by a horizontal tangent. Setting $\Delta G'=0$ away from $x=1/2$ gives

$$\ln\frac{x_b}{1-x_b}=\frac{\Omega}{k_BT}(2x_b-1).$$

At 600 K the solutions are $x_b=0.162$ and 0.838. Between binodal and spinodal the alloy is metastable: small fluctuations decay, but a sufficiently large change of composition lowers the free energy.

Two limits show the shape of the gap. Put $m=2x_b-1$; the binodal equation becomes $\operatorname{artanh}m=(T_c/T)m$. Near $T_c$, $\operatorname{artanh}m\approx m+m^3/3$, so $m^2\approx3(T_c/T-1)$, and the binodal is wider than the spinodal by a factor $\sqrt3$. At low temperature the dilute solution has $x_b\ll1$, and the equation reduces to $x_b\approx e^{-\Omega/k_BT}$: in the regular solution, $\Omega$ is the energy cost of one isolated substituted cation.

## (f) Is unstrained material with the composition matched to InP miscible at a growth temperature of 770 K?

**Answer.** Vegard's law gives

$$x=\frac{5.8687-5.6533}{0.4050}=0.532.$$

At 770 K, a rough growth temperature, the mixing enthalpy is 0.0313 eV and $TS$ is 0.0459 eV, so $\Delta G\approx-0.015$ eV. A negative $\Delta G$ shows that the alloy is favoured over the pure compounds. It does not show stability against separation into two intermediate alloys; convexity of $\Delta G$ at all compositions would ensure that. Solving the binodal equation for temperature,

$$T_b=\frac{\Omega(2x-1)}{k_B\ln[x/(1-x)]}\approx729\ \text{K}.$$

The model therefore predicts miscibility, by a margin of about 40 K. Since $T_c$ is proportional to $K$, a 10% change in $K$ moves it by 73 K. The margin is too small for a firm conclusion about unstrained material.

## (g) Estimate the effect on $T_c$ of the full enthalpy, thermal expansion and, in a simple pair model, short-range order.

**Answer.** *Full enthalpy.* Because $a(x)$ is linear, $\Delta H''=-Kf''(a)\Delta^2$. The spinodal temperature is then

$$k_BT_s(x)=\frac{35}{4}K\Delta^2\,\frac{x(1-x)}{a(x)^{9/2}}.$$

At $x=1/2$ this equals $k_BT_c$, but the denominator grows with $x$, which moves the maximum towards gallium. The maximum is 734 K at $x=0.461$, a rise of 4 K.

*Thermal expansion.* With rough linear coefficients $6.0\times10^{-6}$ K$^{-1}$ for GaAs and $4.5\times10^{-6}$ K$^{-1}$ for InAs, expand both lattices from 300 K to 730 K at fixed $K$. The mismatch shrinks and $\bar a$ grows; both lower $\Omega$. The critical temperature becomes 712 K.

*Short-range order.* A random alloy ignores correlations between neighbouring cations. To illustrate their effect, suppose that $\Omega$ arises from nearest cation pairs, with $z=12$ neighbours per cation, so that like neighbours are preferred. This is a model assumption. In the real alloy the enthalpy comes from size mismatch, and unlike neighbours can relieve the local strain, so the preference can be the opposite. Let $y$ be the probability that a chosen pair is In-Ga in that order. The pair approximation to the free energy is

$$F=\Omega y+k_BT\left\{\frac z2P-(z-1)\left[x\ln x+(1-x)\ln(1-x)\right]\right\},$$

$$P=(x-y)\ln(x-y)+(1-x-y)\ln(1-x-y)+2y\ln y.$$

There are $z/2$ pairs per cation; the subtraction corrects for each site being counted in $z$ pairs. Random mixing, $y=x(1-x)$, restores part (d). Minimizing over $y$ gives

$$\Omega+\frac{zk_BT}{2}\ln\frac{y^2}{(x-y)(1-x-y)}=0.$$

Because $F$ is stationary in $y$, its slope along the minimum is

$$F'=k_BT\left[\frac z2\ln\frac{x-y}{1-x-y}-(z-1)\ln\frac{x}{1-x}\right].$$

At $x=1/2$ symmetry makes $dy/dx=0$, so differentiating once more gives

$$F''=k_BT\left[\frac{z}{1/2-y}-4(z-1)\right].$$

This vanishes when $1/2-y=z/[4(z-1)]$, hence $y=(z-2)/[4(z-1)]$ and $y/(1/2-y)=(z-2)/z$. The minimum condition at $x=1/2$ then yields

$$k_BT_c^{\rm pair}=\frac{\Omega}{z\ln[z/(z-2)]},\qquad \frac{T_c^{\rm pair}}{T_c}=\frac{2}{z\ln[z/(z-2)]}.$$

The factor tends to 1 for large $z$, the mean-field limit. For $z=12$ it is 0.914, giving 667 K. Correlations around closed loops of neighbours are still omitted; on this lattice they lower the factor further, to about 0.82. These values describe the pair model and are not estimates for the real alloy. Vibrational entropy is also omitted, and its effect is not estimated here.

## (h) How does coherence with a (001) substrate change the stability?

**Answer.** A coherent layer keeps the in-plane lattice parameter of its substrate. Let $e$ be the in-plane strain and $e_z$ the normal strain. The elastic energy density of a cubic crystal is

$$u=\frac{C_{11}}{2}(2e^2+e_z^2)+C_{12}(e^2+2ee_z).$$

The surface is free, so $\partial u/\partial e_z=C_{11}e_z+2C_{12}e=0$ and $e_z=-2C_{12}e/C_{11}$. Substitution gives

$$u=Me^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.$$

Let a layer matched at $x=1/2$ split equally into thin sheets parallel to the substrate, with $x=1/2\pm\delta$. The chemical energy changes by $-\Omega\delta^2$. Both parts stay in registry, with strain of magnitude $\eta\delta$ to leading order, where $\eta=\Delta/\bar a$. With volume $v=\bar a^3/4$ per cation, the total change is

$$-\Omega\delta^2+vM\eta^2\delta^2=-\Omega_{\rm eff}\delta^2,\qquad \Omega_{\rm eff}=\Omega-vM\eta^2.$$

Rough elastic constants $(C_{11},C_{12})$ are (119, 54) GPa for GaAs and (83, 45) GPa for InAs. Their means, 101 and 49.5 GPa, give $M=102$ GPa. With $v=50.20$ Å$^3$, $\eta=0.0692$ and 1 eV/Å$^3$ = 160.2 GPa,

$$vM\eta^2=\frac{50.20\times102.0\times(0.06916)^2}{160.2}\ \text{eV}\approx0.153\ \text{eV}.$$

Thus $\Omega_{\rm eff}\approx-0.027$ eV. The curvature at $x=1/2$, $4k_BT-2\Omega_{\rm eff}$, is positive at every temperature for this geometry: the strain created by separation into parallel sheets costs more than separation gains. The elastic term is 1.2 times $\Omega$, so a fall of about 18% in the elastic cost would reverse the sign. Regions lying side by side can relax part of their strain at the free surface. When the pattern repeats over a few layer thicknesses, the elastic cost can fall by more than 18%, so the result does not exclude lateral separation at low temperature. In linear elasticity with $C_{44}\approx50$ GPa, a sinusoidal modulation along [100] with a period of about five layer thicknesses costs about half as much as parallel sheets, which puts its spinodal near 310 K. Any positive elastic cost keeps the spinodal below the unstrained $T_c$, so in this model a completed layer does not separate laterally at 770 K.

This conclusion does not extend to every composition. When $M$, $v$ and the strain vary with $x$, and the layer is held to InP, a spinodal survives near $x=0.88$, with a highest temperature of about 60 K in a scan from $x=0.01$ to 0.99. This again refers to parallel sheets. The value fixes only an order of magnitude. Scaling both elastic constants by 10%, or using another measure of strain, gives about 30 to 110 K. Lowering $C_{11}$ and raising $C_{12}$ by 10% gives about 160 K and reverses the sign of $\Omega_{\rm eff}$. The misfit at this composition is about 2.3%, so the omitted third-order elastic constants shift the value by tens of kelvin, and only a very thin layer stays coherent. In all these cases the value stays far below growth and room temperature.

## (i) What do these results imply for a real In$_{0.53}$Ga$_{0.47}$As layer on InP?

**Answer.** This alloy is used in infrared detectors and fast transistors. Of the assumptions whose effect is estimated here, the one that matters most for such a layer is freedom from strain during separation. The average layer is matched to InP, but indium-rich and gallium-rich regions within it would not be. For separation into sheets parallel to the substrate, coherence, with the elastic constants used here, removes the spinodal at the matched composition. It leaves one only at strongly mismatched compositions near $x=0.88$, at very roughly 60 K instead of about 730 K, a far larger shift than any in part (g). For side-by-side regions near the free surface the reduction is smaller. The unstrained $T_c$ is therefore not a lower limit on the growth temperature of a coherent layer.

The protection has conditions. It requires registry with the substrate, which dislocations can relax. It also treats parallel sheets inside a completed layer. Side-by-side regions near the free surface, and atoms moving on the growing surface, need not bear the full elastic cost, so lateral separation and surface decomposition need a separate analysis. The remaining values are listed in the numerical output.

## Computed results

```
Model constant K (input): 1.150e+07 cal/mol A^2.5
Model constant K: 498.69 eV A^2.5
Lattice parameter GaAs (input): 5.6533 A
Lattice parameter InAs (input): 6.0583 A
Lattice parameter InP (input): 5.8687 A
Mismatch InAs - GaAs: 0.4050 A
Mean lattice parameter: 5.8558 A
Mean lattice parameter to power 9/2: 2845.4 A^4.5
Model atomization energy GaAs: 6.563 eV
Model atomization energy InAs: 5.520 eV
Omega: 0.12577 eV per cation
Omega: 2.900 kcal/mol
Omega from full enthalpy at x=1/2: 0.12608 eV
Relative excess of full over leading order: 0.247 %
Excess with half the mismatch: 0.062 %
Boltzmann constant: 8.617333e-05 eV/K
Critical temperature Tc: 729.8 K
Tc from full DLP enthalpy: 734.2 K
Indium fraction at that critical point: 0.461
Example temperature (input): 600 K
Spinodal indium fractions: 0.289 and 0.711
Binodal indium fractions: 0.162 and 0.838
Indium fraction matched to InP: 0.532
Unstrained binodal temperature there: 728.8 K
Growth temperature (rough input): 770 K
Mixing enthalpy at InP match: 0.0313 eV
Entropy term T*S at growth: 0.0459 eV
Mixing free energy at growth: -0.0145 eV
Change of Tc for 10% change of K: 73.0 K
Expansion GaAs (rough input): 6.0e-06 1/K
Expansion InAs (rough input): 4.5e-06 1/K
Tc with thermally expanded lattices: 712.3 K
Pair-approximation factor, z=12: 0.9141
Tc in pair approximation: 667.1 K
C11, C12 GaAs (rough input): 119, 54 GPa
C11, C12 InAs (rough input): 83, 45 GPa
Biaxial modulus M at x=1/2: 102.0 GPa
Volume per cation at x=1/2: 50.20 A^3
Relative mismatch eta: 0.06916
Coherency term v*M*eta^2: 0.1528 eV
Effective Omega of coherent layer: -0.0271 eV
Coherency term / Omega: 1.215
Highest spinodal temperature held to InP: 63 K
Indium fraction where it occurs: 0.88
```
